# Field-enhanced donor diffusion with degenerate electrons, and the bound h > 2: a numerical check

```python
"""Field enhancement of donor diffusion in a degenerate parabolic band.

Result under test: J = -D h dN/dx with h = 1 + F_{1/2}(eta)/F_{-1/2}(eta) > 2
for fully ionized donors, local neutrality, no holes and ideal particles.
N: donor density; n, p: electron and hole densities; Nc: effective density
of states; eta = (Fermi level - band edge)/kT; u = N/Nc.
F_j is normalized by Gamma(j+1). With holes,
h = 1 + (n-p)/(Nc F_{-1/2} + p), which can be smaller than two.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Midpoint grid in t = sqrt(energy/kT); even smooth integrands converge fast.
step = 0.02
t = (np.arange(600) + 0.5) * step
root_pi = np.sqrt(np.pi)


def occupation(eta):
    return expit(np.asarray(eta)[..., None] - t**2)


def f_half(eta):
    return 4 / root_pi * step * np.sum(t**2 * occupation(eta), axis=-1)


def f_minus(eta):
    return 2 / root_pi * step * np.sum(occupation(eta), axis=-1)


def eta_of(u, hole_factor=0.0):
    """Solve (n-p)/Nc = u, where p/Nc = hole_factor*exp(-eta)."""
    return brentq(lambda e: f_half(e) - hole_factor * np.exp(-e) - u,
                  -18, 45, xtol=1e-13)


def enhancement(eta, hole_factor=0.0):
    p = hole_factor * np.exp(-eta)
    return 1 + (f_half(eta) - p) / (f_minus(eta) + p)


# Fermi integrals against polylogarithms, and the derivative rule.
for e in (-3.0, 0.0, 3.0):
    for order, func in ((1.5, f_half), (0.5, f_minus)):
        exact = float(mp.re(-mp.polylog(order, -mp.exp(e))))
        assert abs(func(e) / exact - 1) < 1e-9
    slope = (f_half(e + 1e-4) - f_half(e - 1e-4)) / 2e-4
    assert abs(slope / f_minus(e) - 1) < 1e-7

# Strict bound, its integral form, and monotonic growth.
scan = np.linspace(-10, 40, 501)
h_scan = enhancement(scan)
assert np.all(h_scan > 2) and np.all(np.diff(h_scan) > 0)
for e in (-2.0, 1.0, 6.0):
    square = quad(lambda y: np.sqrt(y) * expit(e - y)**2, 0, 60,
                  points=[max(e, 0.5)], limit=200)[0] * 2 / root_pi
    assert abs(f_half(e) - f_minus(e) - square) < 1e-7
    occ = occupation(e)
    weight = t**2 * occ / np.sum(t**2 * occ)
    inverse_energy = 1 / (2 * t**2)
    covariance = (np.sum(weight * inverse_energy * (1 - occ))
                  - np.sum(weight * inverse_energy) * np.sum(weight * (1 - occ)))
    slope = (f_minus(e + 1e-4) / f_half(e + 1e-4)
             - f_minus(e - 1e-4) / f_half(e - 1e-4)) / 2e-4
    assert covariance < 0 and abs(slope - covariance) < 1e-7

# Dilute and strongly degenerate expansions.
u_small = 0.1
series = 2 + u_small / np.sqrt(8) - 2 * (np.sqrt(3) / 9 - 3 / 16) * u_small**2
assert abs(enhancement(eta_of(u_small)) - series) < 1e-5
large = 1 + 20 * (1 + np.pi**2 / (6 * 30**2))
assert abs(enhancement(30.0) / large - 1) < 2e-4
# Nondegenerate electrons and holes.
hole_test = 1e-10
u_test = 1e-5
h_boltzmann = 1 + u_test / np.sqrt(u_test**2 + 4 * hole_test)
assert abs(enhancement(eta_of(u_test, hole_test), hole_test)
           - h_boltzmann) < 1e-4

# Rough silicon-like inputs at the annealing temperature.
temp_c = 1000.0
temp = temp_c + 273.15
mass_e = mass_h = 1.1
gap = 0.75
permittivity = 11.7
valleys = 6
diffusivity = 1e-14
n_high, n_low, width = 5e20, 1e20, 40.0
kt = sc.k * temp / sc.e


def band_density_cm(mass):
    return 2 * (2 * np.pi * mass * sc.m_e * sc.k * temp / sc.h**2)**1.5 * 1e-6


nc_cm = band_density_cm(mass_e)
nv_cm = band_density_cm(mass_h)
ni_cm = np.sqrt(nc_cm * nv_cm) * np.exp(-gap / (2 * kt))
hole_factor = (ni_cm / nc_cm)**2
nc = nc_cm * 1e-21
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * permittivity) * 1e9
screen_area = kt / (4 * np.pi * coulomb * nc)


def solve_profile(length, holes, area):
    """Finite-volume Newton solution of Poisson's equation, zero end fields."""
    x = np.linspace(0, length, 801)
    dx = x[1] - x[0]
    donor = (n_low + (n_high - n_low) * (1 + np.cos(np.pi * x / length)) / 2)
    u = donor / nc_cm
    eta = np.log(u) + u / np.sqrt(8)
    a = area / dx**2
    for _ in range(40):
        lap = np.empty_like(eta)
        lap[1:-1] = eta[2:] - 2 * eta[1:-1] + eta[:-2]
        lap[0] = 2 * (eta[1] - eta[0])
        lap[-1] = 2 * (eta[-2] - eta[-1])
        p = holes * np.exp(-eta)
        residual = a * lap - f_half(eta) + p + u
        bands = np.zeros((3, len(x)))
        bands[0, 1:] = a
        bands[0, 1] = 2 * a
        bands[1] = -2 * a - f_minus(eta) - p
        bands[2, :-1] = a
        bands[2, -2] = 2 * a
        change = solve_banded((1, 1), bands, -residual)
        eta += change
        if np.max(abs(change)) < 1e-10:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    return x, donor, eta


def poisson_error(length, holes):
    x, donor, eta = solve_profile(length, holes, screen_area)
    neutral = solve_profile(length, holes, 0.0)[2]
    measured = (1 + donor[1:-1] * (eta[2:] - eta[:-2])
                / (donor[2:] - donor[:-2]))
    difference = measured - enhancement(neutral[1:-1], holes)
    middle = slice(240, 560)
    return np.max(abs(difference[middle])), measured[399]


for holes in (0.0, hole_factor):
    error_narrow, h_poisson = poisson_error(width, holes)
    error_wide, _ = poisson_error(2 * width, holes)
    assert error_narrow < 0.02
    assert 3 < error_narrow / error_wide < 5

# Sum the actual diffusion and drift fluxes of pairs in three charge states.
x, donor, eta_x = solve_profile(width, 0.0, 0.0)
eta_slope = np.gradient(eta_x, x)
flux = np.zeros_like(x)
d_eff = np.zeros_like(x)
for charge, amount, mobility in ((1, 0.3, 1.0), (0, 0.5, 0.7), (-1, 0.2, 1.6)):
    pair = amount * donor * np.exp((1 - charge) * eta_x)
    flux -= mobility * (np.gradient(pair, x) + charge * pair * eta_slope)
    d_eff += amount * mobility * np.exp((1 - charge) * eta_x)
donor_slope_x = -(n_high - n_low) * np.pi / (2 * width) * np.sin(np.pi * x / width)
expected_flux = -d_eff * enhancement(eta_x) * donor_slope_x
assert np.max(abs(flux[80:-80] / expected_flux[80:-80] - 1)) < 1e-3

# Hole threshold, also at much smaller intrinsic density.
def threshold_eta(factor):
    return brentq(lambda e: f_half(e) - f_minus(e) - 2 * factor * np.exp(-e),
                  -12, 10, xtol=1e-13)


for factor in (hole_factor, hole_factor * 1e-4):
    estimate = (4 * np.sqrt(2) * factor)**(1 / 3)
    e = threshold_eta(factor)
    assert abs(f_half(e) / estimate - 1) < 0.02
    assert enhancement(e - 0.2, factor) < 2 < enhancement(e + 0.2, factor)
eta_cross = threshold_eta(hole_factor)
n_cross = nc_cm * f_half(eta_cross)
donor_cross = n_cross - nc_cm * hole_factor * np.exp(-eta_cross)
n_cross_estimate = (4 * np.sqrt(2) * nc_cm * ni_cm**2)**(1 / 3)

# Example at the middle of the profile.
n_mid = (n_high + n_low) / 2
u_mid = n_mid / nc_cm
eta_mid = eta_of(u_mid)
h_mid = enhancement(eta_mid)
h_holes = enhancement(eta_of(u_mid, hole_factor), hole_factor)
slope_cm4 = (n_high - n_low) * np.pi / (2 * width) * 1e7
field = kt * (h_mid - 1) * slope_cm4 / n_mid * 1e-6
donor_flux = diffusivity * h_mid * slope_cm4
screen_length = np.sqrt(screen_area / f_minus(eta_mid))

# Nonparabolic band E(1+alpha E), with the same band-edge mass.
alpha = 0.5
a_kt = alpha * kt


def kane_density(eta):
    dos = t**2 * np.sqrt(1 + a_kt * t**2) * (1 + 2 * a_kt * t**2)
    return 4 / root_pi * step * np.sum(dos * occupation(eta))


eta_kane = brentq(lambda e: kane_density(e) - u_mid, -10, 10)
kane_slope = (kane_density(eta_kane + 1e-4)
              - kane_density(eta_kane - 1e-4)) / 2e-4
h_kane = 1 + u_mid / kane_slope

# Interactions. The logarithmic matrix includes its singular-cell correction.
wavelength = (2 * valleys / nc)**(1 / 3)
wave_unit = 2 * root_pi / wavelength
distance = abs(t[:, None] - t[None, :])
np.fill_diagonal(distance, step / (2 * np.pi))
log_matrix = np.log((t[:, None] + t[None, :]) / distance)


def exchange_potential(eta):
    return -coulomb / wavelength * f_minus(eta)


def exchange_energy(eta):
    v = t * occupation(eta)
    return (-2 * valleys * coulomb * wave_unit**4 / (4 * np.pi**3)
            * step**2 * (v @ log_matrix @ v))


for e in (-1.0, eta_mid, 4.0):
    direct = ((exchange_energy(e + 1e-3) - exchange_energy(e - 1e-3))
              / (nc * (f_half(e + 1e-3) - f_half(e - 1e-3))))
    assert abs(direct / exchange_potential(e) - 1) < 1e-4


def response_ratio(eta):
    """Static electron response at q=2t, divided by its q=0 value."""
    occ = occupation(eta)
    return log_matrix @ (t * occ) / (2 * t * np.sum(occ))


ratio = response_ratio(eta_mid)
for i in (20, 70, 150):
    q = 2 * t[i]

    def slab(z):
        return np.logaddexp(0, eta_mid - z**2)

    direct = quad(lambda z: (slab(z - q / 2) - slab(z + q / 2)) / (2 * q * z),
                  0, 20, points=[q / 2], limit=200)[0]
    direct /= step * np.sum(occupation(eta_mid))
    assert abs(direct / ratio[i] - 1) < 1e-5


def ion_energies(density, eta, response):
    """Polarization and ion-correlation free energies, eV per nm^3."""
    q = 2 * t * wave_unit
    dq = 2 * step * wave_unit
    q_end = q[-1] + dq / 2
    ks2 = 4 * np.pi * coulomb * nc * f_minus(eta) / kt
    kd2 = 4 * np.pi * coulomb * density / kt
    screened = q**2 + ks2 * response
    integral = dq * np.sum(ks2 * response / screened) + ks2 * response[-1] / q_end
    polarization = -density * coulomb / np.pi * integral
    s = kd2 / screened
    integral = dq * np.sum(q**2 * (np.log1p(s) - s)) - kd2**2 / (2 * q_end)
    return np.array([polarization, kt / (4 * np.pi**2) * integral])


density_mid = n_mid * 1e-21
# Constant response has closed integrals; 1 % allows for the cut-off in q.
pol, corr = ion_energies(density_mid, eta_mid, np.ones_like(t))
ks = 1 / screen_length
kd2 = 4 * np.pi * coulomb * density_mid / kt
closed_pol = -density_mid * coulomb * ks / 2
closed_corr = kt / (4 * np.pi**2) * (
    -np.pi / 3 * ((kd2 + ks**2)**1.5 - ks**3) + np.pi / 2 * kd2 * ks)
assert abs(pol / closed_pol - 1) < 0.01
assert abs(corr / closed_corr - 1) < 0.01

change = 0.03
energies = []
potentials = []
for scale in (1 - change, 1, 1 + change):
    e = eta_of(scale * u_mid)
    energies.append(ion_energies(scale * density_mid, e, response_ratio(e)))
    potentials.append(exchange_potential(e))
dh_exchange = (potentials[2] - potentials[0]) / (2 * change * kt)
dh_pol, dh_corr = ((energies[2] - 2 * energies[1] + energies[0])
                   / (change**2 * density_mid * kt))
spacing = (3 / (4 * np.pi * density_mid))**(1 / 3)
coupling = coulomb / (spacing * kt)

print(f"Input temperature: {temp_c:.0f} C")
print(f"Input electron and hole masses: {mass_e:.1f}, {mass_h:.1f} m0")
print(f"Input gap: {gap:.2f} eV; relative permittivity: {permittivity:.1f}")
print(f"Input valleys: {valleys}; diffusivity: {diffusivity:.1e} cm2/s")
print(f"Input profile: {n_high:.1e} to {n_low:.1e} cm^-3 in {width:.0f} nm")
print(f"Thermal energy kT: {kt:.5f} eV")
print(f"Effective density Nc: {nc_cm:.4e} cm^-3")
print(f"Intrinsic density ni: {ni_cm:.3e} cm^-3")
print(f"Midpoint donor density: {n_mid:.2e} cm^-3")
print(f"Midpoint filling n/Nc: {u_mid:.4f}")
print(f"Midpoint eta: {eta_mid:.4f}")
print(f"Midpoint F_1/2 and F_-1/2: {f_half(eta_mid):.4f}, {f_minus(eta_mid):.4f}")
print(f"Ideal h without holes: {h_mid:.4f}; excess over 2: {h_mid-2:.4f}")
print(f"Ideal h with holes: {h_holes:.4f}")
print(f"Activity factor exp(eta)/(n/Nc): {np.exp(eta_mid)/u_mid:.4f}")
print(f"Midpoint donor slope magnitude: {slope_cm4:.4e} cm^-4")
print(f"Built-in field magnitude: {field:.4f} MV/cm")
print(f"Donor flux magnitude: {donor_flux:.3e} cm^-2 s^-1")
print("Donor density (cm^-3), h without holes, h with holes:")
for value in (1e19, 2e19, 5e19, 1e20, 3e20, 5e20):
    h0 = enhancement(eta_of(value / nc_cm))
    h1 = enhancement(eta_of(value / nc_cm, hole_factor), hole_factor)
    print(f"  {value:.1e}  {h0:.4f}  {h1:.4f}")
print(f"Electron density where h=2: {n_cross:.3e} cm^-3")
print(f"Cube-root estimate of it: {n_cross_estimate:.3e} cm^-3")
print(f"Donor density where h=2: {donor_cross:.3e} cm^-3")
print(f"Electron screening length: {screen_length:.3f} nm")
print(f"Poisson h at midpoint, with holes: {h_poisson:.4f}")
print(f"Largest neutrality error in h, central 40 %: {error_narrow:.5f}")
print(f"Same error for doubled profile width: {error_wide:.5f}")
print(f"Nonparabolicity input: {alpha:.1f} eV^-1; resulting h: {h_kane:.4f}")
print(f"Thermal wavelength of one valley: {wavelength:.3f} nm")
print(f"Exchange potential: {exchange_potential(eta_mid):.4f} eV")
print(f"Change of h from exchange: {dh_exchange:.3f}")
print(f"Change of h from ion polarization, rough: {dh_pol:.2f}")
print(f"Change of h from ion correlation, rough: {dh_corr:.2f}")
print(f"Sum of these interaction changes, rough: {dh_exchange+dh_pol+dh_corr:.2f}")
print(f"Bare ion coupling energy / kT: {coupling:.2f}")
print("finished without a failed check")
```

Output:

```
Input temperature: 1000 C
Input electron and hole masses: 1.1, 1.1 m0
Input gap: 0.75 eV; relative permittivity: 11.7
Input valleys: 6; diffusivity: 1.0e-14 cm2/s
Input profile: 5.0e+20 to 1.0e+20 cm^-3 in 40 nm
Thermal energy kT: 0.10971 eV
Effective density Nc: 2.5310e+20 cm^-3
Intrinsic density ni: 8.296e+18 cm^-3
Midpoint donor density: 3.00e+20 cm^-3
Midpoint filling n/Nc: 1.1853
Midpoint eta: 0.5823
Midpoint F_1/2 and F_-1/2: 1.1853, 0.8431
Ideal h without holes: 2.4059; excess over 2: 0.4059
Ideal h with holes: 2.4043
Activity factor exp(eta)/(n/Nc): 1.5104
Midpoint donor slope magnitude: 1.5708e+26 cm^-4
Built-in field magnitude: 0.0808 MV/cm
Donor flux magnitude: 3.779e+12 cm^-2 s^-1
Donor density (cm^-3), h without holes, h with holes:
  1.0e+19  2.0140  1.5281
  2.0e+19  2.0279  1.7965
  5.0e+19  2.0695  2.0184
  1.0e+20  2.1382  2.1247
  3.0e+20  2.4059  2.4043
  5.0e+20  2.6630  2.6624
Electron density where h=2: 4.623e+19 cm^-3
Cube-root estimate of it: 4.619e+19 cm^-3
Donor density where h=2: 4.484e+19 cm^-3
Electron screening length: 0.577 nm
Poisson h at midpoint, with holes: 2.4039
Largest neutrality error in h, central 40 %: 0.00513
Same error for doubled profile width: 0.00124
Nonparabolicity input: 0.5 eV^-1; resulting h: 2.2893
Thermal wavelength of one valley: 3.619 nm
Exchange potential: -0.0287 eV
Change of h from exchange: -0.188
Change of h from ion polarization, rough: -0.22
Change of h from ion correlation, rough: -0.35
Sum of these interaction changes, rough: -0.76
Bare ion coupling energy / kT: 1.21
finished without a failed check
```
